Dear Marek,

Consider a metal electrode on a SrTiO$_3$ capacitor film. The electronic dielectric constant of the oxide is $\varepsilon_\infty=$ 5.2 (compiled value, Pishtshev 2010), and its static constant, which includes the displacement of the ions, is $\varepsilon_s=$ 310 (compiled value, Hong 2013). My question to you concerns the response of this contact.

\begin{quote}
One item at a time is changed:
(a) the static constant $\varepsilon_s$ is halved;
(b) $\varepsilon_\infty$ grows by 10 \%;
(c) the mean gap $E_g$ grows by 10 \% at fixed electron density;
(d) the permittivity $\varepsilon_i$ of the interface layer is doubled;
(e) the metal is replaced by one that lies as far below the semiconductor in electronegativity as the first lay above it;
(f) electronegativity is counted in units of half the size.
In which direction, and by how much, do the pinning factor $S$ and the electron barrier $\phi_{Bn}$ move?
\end{quote}

I derive the law first, then take the signs from it by reasoning, and then calculate the sizes.

\section*{From charge balance to the pinning factor}

All barriers and work functions are energies, and the electron has charge $-e$. The barrier $\phi_{Bn}$ is the conduction band edge at the interface minus the Fermi level. The metal has work function $W_M$, the semiconductor has electron affinity $\chi$, and the gap states at the interface are neutral when the Fermi level lies at the charge neutrality level, an energy $\phi_{CNL}$ below the conduction band edge.

Let the gap states have a constant density $D$ per area and energy. If the barrier exceeds $\phi_{CNL}$, the Fermi level lies below the neutrality level, electrons are missing, and the semiconductor side carries the positive charge
\begin{equation}
Q=eD\,(\phi_{Bn}-\phi_{CNL})
\label{charge}
\end{equation}
per area. I leave the space charge of the depletion layer out of the balance, so the metal surface carries $-Q$. With a mean separation $\delta$ and a relative permittivity $\varepsilon_i$ between the charges, the electron energy on the semiconductor side is lowered by $eQ\delta/(\varepsilon_i\varepsilon_0)$:
\begin{equation}
\phi_{Bn}=W_M-\chi-\frac{eQ\delta}{\varepsilon_i\varepsilon_0}.
\label{dipole}
\end{equation}
Inserting (\ref{charge}) and solving for the barrier gives
\begin{equation}
\phi_{Bn}=\phi_{CNL}+S\,(W_M-\chi-\phi_{CNL}),\qquad
\frac1S-1=\frac{e^2D\delta}{\varepsilon_i\varepsilon_0}.
\label{pin}
\end{equation}
Thus $S=d\phi_{Bn}/dW_M$. It equals 1 without gap states and tends to 0 when $D\delta/\varepsilon_i$ grows without bound.

\section*{The gap states of a one-dimensional chain}

To find $D$ and $\delta$, I treat the semiconductor as parallel chains of period $d$, one per area $\sigma$, with two electrons per period. The gap opens at the wavenumber $k_0=\pi/d$, where a free electron has velocity $v=\hbar k_0/m$. Near the gap I write the wave function as
\begin{equation}
\psi(z)=e^{-\kappa z}\left(\alpha e^{ik_0z}+\beta e^{-ik_0z}\right),\qquad z>0,
\end{equation}
and linearise the kinetic energy about $k_0$. With the energy $E$ counted from midgap, the two amplitudes obey
\begin{equation}
\left(\begin{array}{cc} i\hbar v\kappa & E_g/2\\ E_g/2 & -i\hbar v\kappa\end{array}\right)
\left(\begin{array}{c}\alpha\\ \beta\end{array}\right)
=E\left(\begin{array}{c}\alpha\\ \beta\end{array}\right).
\end{equation}
The determinant condition is
\begin{equation}
(\hbar v\kappa)^2=\left(\frac{E_g}{2}\right)^2-E^2,
\end{equation}
and it implies $|\alpha|=|\beta|$. At midgap $\kappa=E_g/(2\hbar v)$. Averaged over its rapid oscillation, the density decays as $e^{-2\kappa z}$, and its mean depth is
\begin{equation}
\delta=\frac{1}{2\kappa}=\frac{\hbar v}{E_g}.
\label{depth}
\end{equation}
The voltage across a charge distribution depends on its mean depth, so this is the $\delta$ of (\ref{dipole}) when the countercharge sits at $z=0$.

For the metal I take a chain of length $L$ with the same velocity and no gap. Its amplitudes join those of the semiconductor at $z=0$, so the metal holds a standing wave whose averaged density is $1/L$ for large $L$. The standing waves are spaced by $\pi/L$ in wavenumber, which makes $2L/(\pi\hbar v)$ states per energy with both spins. Each has the weight $\delta/L$ in the semiconductor. At midgap the density of gap states is therefore
\begin{equation}
D=\frac{1}{\sigma}\,\frac{2L}{\pi\hbar v}\,\frac{\delta}{L}=\frac{2}{\pi\sigma E_g}.
\label{dens}
\end{equation}
I use the midgap values of $D$ and $\delta$ throughout the gap. Both are inversely proportional to $E_g$: a wider gap makes the tails shorter, and shorter tails hold fewer states.

The Penn relation connects the gap to the electronic dielectric constant,
\begin{equation}
\varepsilon_\infty-1=\left(\frac{\hbar\omega_p}{E_g}\right)^2,\qquad
\omega_p^2=\frac{2}{\sigma d}\,\frac{e^2}{m\varepsilon_0},
\label{penn}
\end{equation}
where $2/(\sigma d)$ is the electron density of the chains. I take the gap of the chain to be the mean gap of this relation. From (\ref{depth}) and (\ref{dens}),
\begin{equation}
\frac{e^2D\delta}{\varepsilon_0}=\frac{2e^2\hbar v}{\pi\sigma\varepsilon_0E_g^2}
=\frac{2e^2\hbar^2}{\sigma d\,m\varepsilon_0E_g^2}=\varepsilon_\infty-1,
\end{equation}
and (\ref{pin}) becomes
\begin{equation}
\frac1S-1=\frac{\varepsilon_\infty-1}{\varepsilon_i}.
\label{chain}
\end{equation}
The period and the area of the chains have dropped out.

Against this chain law I set M\"onch's empirical rule,
\begin{equation}
\frac1S-1=b\,(\varepsilon_\infty-1)^2,
\label{rule}
\end{equation}
with the assumed coefficient $b=$ 0.1. The rule is quadratic in $\varepsilon_\infty-1$ and has no $\varepsilon_i$. The chain law is linear at fixed $\varepsilon_i$.

\section*{The same law in electronegativities}

Let the work functions of the metals follow a straight line in their electronegativity, $W_M=W_0+AX_M$, so that $A=dW/dX$. Let $X_S$ be the electronegativity at which no charge is transferred, defined by $W_0+AX_S=\chi+\phi_{CNL}$. Then (\ref{pin}) reads
\begin{equation}
\phi_{Bn}=\phi_{CNL}+S_X\,(X_M-X_S),\qquad S_X=AS.
\label{neg}
\end{equation}
The slope $S_X$ is an energy per unit of electronegativity, while $S$ is a pure number.

For the calculation I need a model contact. It has the $\varepsilon_\infty$ of SrTiO$_3$ and these assumed parameters: $\varepsilon_i=$ 2, $A=$ 0.9 eV, $\phi_{CNL}=$ 0.8 eV and, for the first metal, $X_M-X_S=$ 0.5. The barriers below belong to this model.

\section*{Signs, by reasoning}

Write $x=\varepsilon_\infty-1$ and let $1/S-1$ be proportional to $x^p$, with $p=1$ for the chain law at fixed $\varepsilon_i$ and $p=2$ for the rule. Differentiation gives
\begin{equation}
\frac{d\ln S}{d\ln x}=-p\,(1-S).
\label{resp}
\end{equation}
At fixed $A$, $\phi_{CNL}$ and $X_S$, a change $\Delta S$ moves the barrier by
\begin{equation}
\Delta\phi_{Bn}=A\,(X_M-X_S)\,\Delta S.
\label{shift}
\end{equation}

\textbf{(a) Static constant halved.} The gap states enter through $E_g$, and $E_g$ is tied to the electronic constant. With $\varepsilon_\infty$ and $\varepsilon_i$ held, neither law contains $\varepsilon_s$. Both $S$ and the barrier stay where they are.

\textbf{(b) Larger $\varepsilon_\infty$.} By (\ref{resp}) $S$ falls in both laws. Pinning becomes stronger, and the barrier moves towards $\phi_{CNL}$. For our metal, with $X_M>X_S$, that is downwards. For a metal with $X_M<X_S$ the same change raises the barrier.

\textbf{(c) Wider gap.} At fixed electron density $\omega_p$ is fixed, so $x$ falls as $E_g^{-2}$. Hence $1/S-1$ falls as $E_g^{-2}$ in the chain law and as $E_g^{-4}$ in the rule. $S$ rises, and the barrier of our metal rises with it.

\textbf{(d) Larger $\varepsilon_i$.} The same interface charge now produces a smaller dipole. In the chain law $S$ rises and the barrier moves away from $\phi_{CNL}$, here upwards. The rule predicts no change.

\textbf{(e) Another metal.} Neither law contains the metal, so $S$ stays. The sign of $X_M-X_S$ reverses, and the barrier crosses from above $\phi_{CNL}$ to the mirror position below it.

\textbf{(f) Smaller units of electronegativity.} All values of $X$ double, $A$ is halved, and so is $S_X$. The product in (\ref{neg}) is unchanged, as are $S$ and the barrier. Two slopes $S_X$ can therefore be compared when they refer to the same scale.

\section*{Sizes, by calculation}

In the starting state the chain law gives $S=$ 0.323, $S_X=$ 0.290 eV and a barrier of 0.945 eV. The rule gives $S=$ 0.362, $S_X=$ 0.326 eV and 0.963 eV. The table lists the new $S$ and the barrier shift in meV, calculated from (\ref{chain}), (\ref{rule}) and (\ref{neg}) without the linearisation (\ref{resp}).

\begin{center}
\begin{tabular}{lcccc}
 & \multicolumn{2}{c}{chain law} & \multicolumn{2}{c}{empirical rule}\\
change & $S$ & $\Delta\phi_{Bn}$ & $S$ & $\Delta\phi_{Bn}$\\
\hline
(a) $\varepsilon_s$ halved & 0.323 & 0 & 0.362 & 0\\
(b) $\varepsilon_\infty$ up & 0.298 & $-11.2$ & 0.310 & $-23.4$\\
(c) $E_g$ up & 0.366 & $19.3$ & 0.454 & $41.3$\\
(d) $\varepsilon_i$ doubled & 0.488 & $74.4$ & 0.362 & 0\\
(e) other metal & 0.323 & $-290$ & 0.362 & $-326$\\
(f) smaller units & 0.323 & 0 & 0.362 & 0
\end{tabular}
\end{center}

Change (b) shows how the sizes arise. An increase of $\varepsilon_\infty$ by 10 \% increases $x$ by 12.4 \%, because the 1 of the vacuum does not grow with it. To first order (\ref{resp}) then predicts that $S$ falls by 8.39 \% in the chain law and by 15.8 \% in the rule. The finite change gives 7.74 \% and 14.4 \%. The rule responds more strongly because of its exponent, although its factor $1-S$ is the smaller one.

In change (c) I have held $\phi_{CNL}$ and $\chi$. If the wider gap also shifts the neutrality level by $\Delta\phi_{CNL}$ at fixed $\chi$ and $W_M$, (\ref{pin}) adds $(1-S')\,\Delta\phi_{CNL}$ to the tabulated shift, where $S'$ is the new pinning factor.

\section*{Two wrong places for the static constant}

Answer (a) depends on keeping the two dielectric constants apart. Suppose $\varepsilon_s$ were put in place of $\varepsilon_\infty$ in (\ref{rule}). Then $S$ would come out as 1.05 × 10⁻⁴, and halving $\varepsilon_s$ would multiply it by 4.02. Suppose instead that $\varepsilon_s$ were put in place of $\varepsilon_i$ in (\ref{chain}). Then $S$ would be 0.987, and halving $\varepsilon_s$ would lower it to 0.974. The first substitution turns the model contact into a strongly pinned one, the second into a weakly pinned one, and the two predict opposite signs for the same change. The premises of (a) exclude both: the Penn relation takes the electronic constant, and the interface layer has a permittivity of its own.

\section*{If the interface layer follows the crystal}

The response to (b) depends on what $\varepsilon_i$ does meanwhile. Let the layer screen like the electrons of the crystal, $\varepsilon_i=\varepsilon_\infty$. The chain law becomes
\begin{equation}
\frac1S-1=1-\frac{1}{\varepsilon_\infty}.
\label{tied}
\end{equation}
The right-hand side stays below 1, so $S$ stays above $\frac12$ however large $\varepsilon_\infty$ becomes. The local exponent $p=d\ln(1/S-1)/d\ln x$ is now $1/\varepsilon_\infty$ instead of 1. For the model contact $S$ starts at 0.553, and change (b) lowers it by 0.958 \%, compared with 7.74 \% at fixed $\varepsilon_i$. The sign is the same, but the growing screening cancels most of the effect of the growing density and depth of the gap states.

\section*{What to measure}

The exponent can be found from two films with different $\varepsilon_\infty$. Measure the barriers of the same set of metals on both, take the slopes $S_X$ and $S_X'$, and form
\begin{equation}
p=\frac{\ln\left[(A/S_X'-1)/(A/S_X-1)\right]}{\ln\left[(\varepsilon_\infty'-1)/(\varepsilon_\infty-1)\right]}.
\label{expo}
\end{equation}
The neutrality level and $X_S$ do not enter, since they do not affect the slopes, but $A$ does. A result of 1 supports the chain law at fixed $\varepsilon_i$, 2 supports the rule, and $p$ near $1/\varepsilon_\infty$ supports a layer that follows the crystal.

The resolution this takes also follows from the law. Let the first film have $S=$ 0.362, and let the second differ from it by change (b). With $p=1$ its pinning factor is 0.335, with $p=2$ it is 0.310. For two metals whose electronegativities differ by 1.0, the barrier difference on the second film is 302 meV in the first case and 279 meV in the second. To tell the exponents apart, the error of your barrier difference has to be smaller than the gap of 22.9 meV between these predictions. A larger step in $\varepsilon_\infty$ from the same first film initially widens that gap, because to first order it is proportional to the step.

Yours,

Ruth